\section*{Oxide breakdown slopes and the cell size of a percolation model}

\section*{Question}

Gate oxides of silicon dioxide on silicon are held at constant electrical stress until they break down. The breakdown times $\tau$ at each thickness $t$ follow a Weibull distribution,
\begin{equation}
F(\tau)=1-\exp\left[-(\tau/\tau_c)^{\beta}\right],
\end{equation}
where $F$ is the fraction of devices broken by time $\tau$, $\tau_c$ is the characteristic life and $\beta$ is the Weibull slope. The data are $\beta_1=1.2$ at $t_1=2$ nm and $\beta_2=2.4$ at $t_2=4$ nm.

Use the following model. The oxide, of area $A$, is divided into cubic cells of side $a$. Stress creates defects independently and uniformly, and the mean number per cell is
\begin{equation}
\lambda(\tau)=(\tau/\tau_0)^{\alpha},\qquad \alpha=0.4 .
\end{equation}
A column of cells from one electrode to the other conducts once each of its cells holds at least one defect. The first conducting column breaks the device. The exponent $\alpha$ and the side $a$ are the same at both thicknesses; the time scale $\tau_0$ may differ.

\begin{enumerate}
\item[(a)] Find $F$ in terms of the cell occupation probability $p$, the number $n$ of cells in a column and the number $N$ of columns.
\item[(b)] Show when this becomes a Weibull distribution, and find its slope. How does the characteristic life depend on area?
\item[(c)] Infer $a$ from the data. What does the second thickness add?
\item[(d)] For $A=10^{-4}$ cm$^2$, find the occupation and defect density at $F=63.2\%$, and judge the approximation made in (b).
\item[(e)] Conduction may also pass between cells that touch at a face, edge or corner. How does this change the slope and the critical occupation?
\item[(f)] The local thickness within each device has a Gaussian spread $\sigma=0.1$ nm. How does this change the inferred $a$?
\item[(g)] With 100 devices per thickness, an uncertainty of 0.05 in $\alpha$ and one of 0.1 nm in mean thickness, how well is $a$ known? Relate the result to real oxides.
\end{enumerate}

\section*{Model answers}

\subsection*{(a) Failure of the weakest column}

There are $N=A/a^2$ columns of $n=t/a$ cells. Independent defects with mean $\lambda$ per cell obey Poisson statistics, so a cell is empty with probability $e^{-\lambda}$ and occupied with probability
\begin{equation}
p=1-e^{-\lambda}.
\end{equation}
The cells are independent, so a given column conducts with probability $p^n$ and does not conduct with probability $1-p^n$. The device survives if none of its $N$ columns conducts. The columns share no cells, so their survival probabilities multiply:
\begin{equation}
F=1-(1-p^n)^N .
\label{eq:F}
\end{equation}

This was tested by drawing a random first-defect time for every cell, taking the latest time in each column and then the earliest column in each device. For 2000 devices of 500 columns, the largest distance between the simulated and calculated $F$ was 0.018 for $n=3$ and 0.013 for $n=6$, within the 0.044 allowed for sampling scatter.

\subsection*{(b) The Weibull slope}

Define $W=\ln[-\ln(1-F)]$. For a Weibull distribution $-\ln(1-F)=(\tau/\tau_c)^\beta$, hence
\begin{equation}
W=\beta\ln\tau-\beta\ln\tau_c ,
\end{equation}
a straight line in $\ln\tau$ with slope $\beta$. For the model, equation (\ref{eq:F}) gives $\ln(1-F)=N\ln(1-p^n)$, so
\begin{equation}
W=\ln\left[-N\ln(1-p^n)\right].
\end{equation}
Breakdown in a large device occurs when $Np^n$ is of order one, so $p^n\sim1/N$ is tiny. The expansion $-\ln(1-q)=q+q^2/2+\dots$ with $q=p^n$ then gives
\begin{equation}
W\simeq\ln(Np^n)=\ln N+n\ln p .
\label{eq:W}
\end{equation}
If also $\lambda\ll1$, then $p=\lambda-\lambda^2/2+\dots\simeq\lambda$, and the growth law gives $\ln p\simeq\alpha\ln(\tau/\tau_0)$. Therefore
\begin{equation}
W\simeq\ln N+n\alpha\ln(\tau/\tau_0),\qquad
\beta=n\alpha=\frac{\alpha t}{a}.
\label{eq:beta}
\end{equation}
The two conditions are $N\gg1$ and $\lambda\ll1$ at breakdown. A thicker oxide needs more coincident defects, so its failure probability rises more steeply with time and its lifetimes have a smaller relative spread.

The characteristic life is defined by $W=0$, that is $F=1-e^{-1}=63.2\%$. Setting (\ref{eq:beta}) to zero gives $\ln(\tau_c/\tau_0)=-\ln N/\beta$, or
\begin{equation}
\tau_c=\tau_0N^{-1/\beta}\propto A^{-1/\beta}
\end{equation}
at fixed thickness and stress. A larger device fails sooner, and the dependence is stronger when $\beta$ is small. At this order, and for uniform thickness, the slope contains neither $A$ nor $\tau_0$. This is why slopes can be compared without knowing how fast defects are created at each thickness.

\subsection*{(c) Inferring the cell size}

Dividing each slope by $\alpha$ gives the number of cells in a column:
\begin{equation}
n_1=\frac{1.2}{0.4}=3,\qquad n_2=\frac{2.4}{0.4}=6 .
\end{equation}
The cell sides follow from $a=t/n$:
\begin{equation}
a=\frac{2\ \text{nm}}{3}=\frac{4\ \text{nm}}{6}=0.667\ \text{nm}=6.67\ \text{\AA}.
\end{equation}

A slope at one thickness would give a value of $a$ but could not test how the slope depends on thickness. The second tests whether $\beta$ is proportional to $t$. Suppose instead that $\beta=\alpha t/a+\beta_0$. Subtracting the two slopes removes $\beta_0$:
\begin{equation}
a=\alpha\frac{t_2-t_1}{\beta_2-\beta_1}
=0.4\times\frac{2\ \text{nm}}{1.2}=0.667\ \text{nm}.
\end{equation}
The intercept is then $\beta_0=1.2-0.4\times2/0.667=0$. The central values agree with the proportional law. The test is not a sharp one: here $\beta_0=2\beta_1-\beta_2$, and with the 7.8\% error per slope found in (g) for 100 devices, its sampling error is about 0.26. They do not test $\alpha$ separately, because the slopes fix only the ratio $\alpha/a$.

\subsection*{(d) Occupation at breakdown}

Since $1$ cm$^2=10^{14}$ nm$^2$, the area is $10^{10}$ nm$^2$ and
\begin{equation}
N=\frac{10^{10}}{(0.667)^2}=2.25\times10^{10},\qquad \ln N=23.84 .
\end{equation}
At $F=63.2\%$, equation (\ref{eq:W}) with $W=0$ gives $p=N^{-1/n}$:
\begin{align}
n=3:\quad p&=e^{-23.84/3}=3.54\times10^{-4},\\
n=6:\quad p&=e^{-23.84/6}=1.88\times10^{-2}.
\end{align}
The mean defect density is $\lambda/a^3$, with $\lambda=-\ln(1-p)$. It is $1.2\times10^{18}$ cm$^{-3}$ at 2 nm and $6.4\times10^{19}$ cm$^{-3}$ at 4 nm. The thinner oxide breaks at a much lower density because three occupied cells in line are far easier to find among $N$ columns than six.

To judge the replacement of $p$ by $\lambda$, differentiate $p=1-e^{-\lambda}$ and use $d\lambda/d\ln\tau=\alpha\lambda$:
\begin{equation}
\frac{d\ln p}{d\ln\tau}
=\frac{e^{-\lambda}}{1-e^{-\lambda}}\,\alpha\lambda
=\frac{\alpha\lambda}{e^\lambda-1}
\simeq\alpha\left(1-\frac{\lambda}{2}\right).
\end{equation}
The last step uses $e^\lambda-1=\lambda(1+\lambda/2+\dots)$. The local slope is $n$ times this. It equals 1.1998 at 2 nm and 2.377 at 4 nm, so the simple law is high by about 1\% in the thicker oxide. The slope falls because some new defects land in cells that are already occupied. As $n$ grows at fixed $N$, $p=N^{-1/n}$ approaches one and the small-$\lambda$ result fails.

\subsection*{(e) Sideways and diagonal links}

A shortest path still needs one cell in each of the $n$ layers. From any cell, the next layer offers nine touching cells: the one directly opposite and its eight lateral neighbours. Each of the $N$ starting cells therefore has $9^{n-1}$ shortest paths, each occupied with probability $p^n$. To leading order in $p$,
\begin{equation}
-\ln(1-F)\simeq N9^{n-1}p^n,\qquad
W\simeq\ln N+(n-1)\ln9+n\ln p .
\end{equation}
The new term is constant in time, so the leading slope remains $n\alpha$. Setting $W=0$ gives
\begin{equation}
p=N^{-1/n}\,9^{-(n-1)/n}.
\end{equation}
The critical occupation drops by a factor 4.33 to $8.2\times10^{-5}$ at 2 nm, and by a factor 6.24 to $3.0\times10^{-3}$ at 4 nm. The densities in (d) thus depend strongly on the connection rule, whereas the inferred $a$ does not at this order.

Besides the saturation found in (d), linking brings its own first correction to the slope. It comes from sets of $n+1$ cells, in which one layer holds two cells. Inclusion and exclusion gives two contributions. Two shortest paths that differ in one cell have been counted twice, so each such pair contributes $-1$. A path that must step sideways within a layer contributes $+1$.

Let the two cells be displaced by $(d_x,d_y)$, in units of $a$. They share $o=(3-|d_x|)(3-|d_y|)$ neighbours in an adjacent layer, for $|d_x|,|d_y|\le2$. Summed over non-zero displacements, $\sum o=81-9=72$ and $\sum o^2=19^2-81=280$. Halving these sums, because the two cells are interchangeable, gives 36 pairs for each of the two outer layers and 140 for each inner layer, before the choices in the remaining layers.

A sideways step in an inner layer needs an entry cell touching only the first of the two cells and an exit cell touching only the second. This allows $(9-o)^2$ choices: 9 for each of four side neighbours ($o=6$) and 25 for each of four corner neighbours ($o=4$), in total 136. In an outer layer no sideways step is needed, because both cells touch the electrode. The remaining layers supply $9^{n-2}$ choices in the outer case and $9^{n-3}$ in the inner case. Per surface cell, the coefficient of $p^{n+1}$ is
\begin{equation}
c_{n+1}=-72\,9^{n-2}+(n-2)(136-140)\,9^{n-3}.
\end{equation}
Division by $c_n=9^{n-1}$ gives
\begin{equation}
r=\frac{c_{n+1}}{c_n}=-8-\frac{4(n-2)}{81}.
\end{equation}

For three layers of $5\times5$ cells with periodic sides, these formulas predict $25\times81=2025$ conducting sets of three defects and a next coefficient $25\times(-648-4)=-16300$. A search through every set of three and four defects gave both numbers.

With the next term kept, $W=\ln(Nc_n)+n\ln p+\ln(1+rp)$. Since $d\ln(1+rp)/d\ln p=rp/(1+rp)$,
\begin{equation}
\beta\simeq\alpha\left(n+\frac{rp}{1+rp}\right).
\end{equation}
This takes $p\simeq\lambda$ and requires $|r|p\ll1$. The slopes become 1.1997 and 2.390, the second 0.4\% below 2.4. Saturation acts at the same order in $p$: as in (d), it lowers the slope by a further fraction $\lambda/2$. At 4 nm, with $\lambda\simeq3.0\times10^{-3}$, this is 0.15\% and brings the slope to about 2.386. At 2 nm it is negligible.

\subsection*{(f) Uneven thickness}

Let $t'$ be the local thickness, with mean $t$ and standard deviation $\sigma$, and treat $t'/a$ as continuous. Assume that each device samples well the range of thickness that matters for breakdown, and that $\tau_0$, and hence $p$, is the same in thin and thick columns of one device. Then $p^n$ in (\ref{eq:W}) is replaced by its average over columns. With $x=\ln p$ and $s=\sigma/a$, put $t'=t+\sigma u$, where $u$ is a standard Gaussian variable. Then
\begin{equation}
\left\langle e^{xt'/a}\right\rangle
=e^{nx}\int\frac{du}{\sqrt{2\pi}}\,e^{-u^2/2+sxu}
=e^{nx+s^2x^2/2},
\end{equation}
because $-u^2/2+sxu=-(u-sx)^2/2+s^2x^2/2$. Hence
\begin{equation}
W=\ln N+nx+\tfrac12s^2x^2,\qquad
\frac{dW}{dx}=n+s^2x .
\end{equation}
At $W=0$ the quadratic has the roots $s^2x=-n\pm\sqrt{n^2-2s^2\ln N}$. The upper sign is the physical one: it gives a failure probability that rises with $p$, and it tends to $x=-\ln N/n$ as $s\to0$. With $dx/d\ln\tau\simeq\alpha$,
\begin{equation}
\beta=\alpha\sqrt{n^2-2(\sigma/a)^2\ln N}.
\label{eq:rough}
\end{equation}

If $a$ is held at 0.667 nm, the slopes fall to 1.126 and 2.364. These values show the effect of roughness alone; the saturation found in (d) would lower the 4 nm slope by about another 1\%. They also depend on treating $t'/a$ as continuous. If each column is instead rounded to the nearest whole number of cells, the 2 nm slope falls to about 0.95, because rare two-cell columns then cause most of the failures. The size of the correction at 2 nm is therefore sensitive to how the cell model describes uneven thickness. Since $p<1$, $x$ is negative and thin places carry more weight. The slope reports an effective thickness $\beta a/\alpha$, here $1.126\times0.667/0.4=1.88$ nm instead of 2 nm, and 3.94 nm instead of 4 nm.

If the measured slopes are held fixed instead, multiply (\ref{eq:rough}) by $a/\beta$ and use $na=t$:
\begin{equation}
a=\frac{\alpha}{\beta}\sqrt{t^2-2\sigma^2\ln(A/a^2)} .
\end{equation}
The logarithm changes little with $a$, so repeated substitution converges quickly. Starting with $\ln N=23.84$, the first pass at 2 nm is $\sqrt{4-0.477}/3=0.626$ nm, and the converged value is 0.625 nm. At 4 nm the result is 0.657 nm. The corrections are $-6\%$ and $-1.5\%$ relative to 0.667 nm. The two thicknesses no longer give one value: with this roughness, slopes exactly in the ratio 1:2 would not follow from a single $a$. In the continuous treatment the ratio expected for a single $a$ changes by only about 5\%, however, which is less than its sampling error of about 11\% with 100 devices per thickness. With columns rounded to whole cells the ratio rises to about 2.5, a change of about 25\%, which such data would detect.

At fixed gate voltage thin places also generate defects faster, which the assumption of a common $p$ leaves out. As an illustration, if $\tau_0$ fell by one decade for each 0.2 nm of local thinning, the slopes at $a=0.667$ nm would be 1.06 and 2.22, and the inferred $a$ would be 0.58 and 0.61 nm.

Equation (\ref{eq:rough}) requires $t>\sigma\sqrt{2\ln N}$. Nearer that limit the average is governed by the far Gaussian tail, where local thickness approaches zero and the description fails.

\subsection*{(g) Uncertainty and real oxides}

\emph{Sampling.} Let $b=1/\beta$ and $z=(\ln\tau-\ln\tau_c)/b$. The log-likelihood of one device is $-\ln b+z-e^z$, and $e^z$ is exponentially distributed with unit mean. The expected negative second derivatives with respect to $(\ln\tau_c,b)$ are
\begin{equation}
I=\frac1{b^2}\begin{pmatrix}1&1-\gamma\\1-\gamma&(1-\gamma)^2+\pi^2/6\end{pmatrix},
\end{equation}
where $\gamma$ is Euler's constant. They follow from $\langle z\rangle=-\gamma$, $\langle ze^z\rangle=1-\gamma$ and $\langle z^2e^z\rangle=(1-\gamma)^2+\pi^2/6-1$. The determinant is $\pi^2/(6b^4)$, so $(I^{-1})_{bb}=6b^2/\pi^2$. For $m$ devices, with $m$ large, the relative error of $b$, and hence of $\beta$, is
\begin{equation}
\epsilon=\frac{\sqrt6}{\pi\sqrt m}=7.8\%\quad(m=100).
\end{equation}
Each thickness gives an independent estimate $1/a=\beta/(\alpha t)$, so their mean has relative error $\epsilon/\sqrt2=5.5\%$. The estimate from the slope difference has relative error
\begin{equation}
\epsilon\,\frac{\sqrt{\beta_1^2+\beta_2^2}}{\beta_2-\beta_1}
=7.8\%\times\frac{\sqrt{1.44+5.76}}{1.2}=17.4\% .
\end{equation}
The proportional fit is therefore more precise, provided the intercept is truly zero. In 4000 simulated repetitions of the two-thickness experiment, the mean fitted $1/a$ corresponded to $a=0.661$ nm, within 1\% of the value put in. The offset comes from the maximum-likelihood slope, which is biased high by about 1.4\% for 100 devices, partly cancelled by saturation at 4 nm.

\emph{Inputs.} Since $a\propto\alpha$ at fixed slopes, $\alpha=0.35$ gives 0.583 nm and $\alpha=0.45$ gives 0.750 nm, a change of 12.5\% either way. An error of 0.1 nm in mean thickness changes the single-thickness result by 5\% at 2 nm and 2.5\% at 4 nm. The exponent is the largest of these uncertainties for the proportional fit. For uniform thickness a fair statement is $a\approx0.7$ nm, uncertain by about 0.1 nm. This does not include the downward shift from roughness found in (f).

\emph{Real oxides.} Thicknesses of 2 to 4 nm belong to thin SiO$_2$ gate oxides, whose Weibull slopes are roughly one to a few and decrease as the oxide is thinned. The exponent 0.4 is taken as given here; in practice its value depends on how defects are monitored. Real oxides are not perfectly uniform. In the continuous treatment of (f), 0.1 nm of roughness moves $a$ to 0.625 or 0.657 nm, but the shift at 2 nm depends strongly on that treatment, and both shifts are larger if thin places generate defects faster. Defects that cluster would break the independence assumed in (a); that effect is not estimated here. In very thin oxides the first conducting path may cause only a small rise in current. The slopes must then refer to that first event, not to a later loss of function. The length $a$ is an effective parameter of the cell model and should not be read as the measured diameter of a defect. Further digits are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
defect-growth exponent: 0.40 (no unit)
device area: 1.0e-04 cm2
columns per device: 2.250e+10 (no unit)
ln(columns): 23.84 (no unit)
--- oxide thickness: 2.0 nm ---
measured slope: 1.20 (no unit)
cells in a column: 3.00 (no unit)
cell size from this slope: 0.6667 nm
cell occupation at 63.2% failure: 3.542e-04 (no unit)
defect density at 63.2% failure: 1.20e+18 cm^-3
slope with cell saturation: 1.1998 (no unit)
occupation with diagonal links: 8.187e-05 (no unit)
occupation reduction by links: 4.33 times
slope with diagonal links: 1.1997 (no unit)
slope with roughness: 1.126 (no unit)
cell size corrected for roughness: 0.625 nm
cell error from mean thickness: 5.0 %
simulation-model distance in F: 0.0178 (no unit)
--- oxide thickness: 4.0 nm ---
measured slope: 2.40 (no unit)
cells in a column: 6.00 (no unit)
cell size from this slope: 0.6667 nm
cell occupation at 63.2% failure: 1.882e-02 (no unit)
defect density at 63.2% failure: 6.41e+19 cm^-3
slope with cell saturation: 2.3773 (no unit)
occupation with diagonal links: 3.016e-03 (no unit)
occupation reduction by links: 6.24 times
slope with diagonal links: 2.3899 (no unit)
slope with roughness: 2.364 (no unit)
cell size corrected for roughness: 0.657 nm
cell error from mean thickness: 2.5 %
simulation-model distance in F: 0.0130 (no unit)
--- both thicknesses ---
cell size from slope difference: 0.6667 nm
intercept of slope line: 0.0000 (no unit)
cell size, main result: 0.667 nm = 6.67 angstrom
assumed roughness: 0.10 nm
assumed mean-thickness error: 0.10 nm
assumed exponent error: 0.05 (no unit)
cell size at lower exponent: 0.583 nm
cell size at upper exponent: 0.750 nm
devices per thickness: 100
sampling error of one slope: 7.8 %
sampling error of 1/a, proportional fit: 5.5 %
sampling error of 1/a, slope difference: 17.4 %
cell size recovered from simulated fits: 0.661 nm
spanning sets of 3 defects, test lattice: 2025
next series coefficient, test lattice: -16300
\end{verbatim}
